Terman method and its doping error: limits and scaling

STATEMENT

A metal–oxide–semiconductor capacitor on uniformly doped p-type silicon has insulator capacitance Cox, semiconductor capacitance Cs and interface-trap capacitance Cit, all per unit area. If the traps follow the slow gate sweep but not the measuring signal, then

Cit = q²Dit = Cox (dVg/dψ − 1) − Cs.  (1)

Here the band bending ψ at each gate voltage Vg is read from the ideal high-frequency curve C_HF(ψ). If that curve is computed with a doping N(1 + d) instead of the true N, the method returns in depletion

Cit′ = [Cit − d (Cox + Cs)]/(1 + d).  (2)

To first order in d, the false trap capacitance is

Cit′ − Cit = −d (Cox + Cs + Cit).  (3)

The detection floor is defined here as the trap density at which the two terms in the bracket of (2) have equal magnitude:

D_floor = |d| (Cox + Cs)/q².  (4)

For a thin film of high permittivity Cox is large, and the floor rises with it.

PREMISES AND CONVENTIONS

ψ is positive in depletion, q is the positive elementary charge, and Dit is a density per area and energy, taken constant in energy. The dopants are fully ionised, holes obey Boltzmann statistics, and minority carriers are left out. Cox is known, d > −1, and d does not depend on ψ. Write u = qψ/kT and ε for the permittivity of silicon. "In depletion" means that e^(−u) is dropped, which gives

Cs = [qεN/(2(ψ − kT/q))]^½.  (5)

DIMENSIONAL ANALYSIS

Three capacitances per area form two ratios, x = Cs/Cox and y = Cit/Cox. With y′ = Cit′/Cox, equation (2) becomes

y′ = [y − d(1 + x)]/(1 + d).

Doping, temperature and band bending enter through x alone:

x² = V0/(ψ − kT/q), with V0 = qεN/(2Cox²).

REGIMES AND CROSSOVERS

Doping error d. For small |d| the false capacitance is (−d + d²)(Cox + Cs + Cit) up to terms in d³, so the relative correction to (3) is −d. For d → ∞, Cit′ tends to −(Cox + Cs), with the leading correction (Cox + Cs + Cit)/d.

Insulator capacitance. For x ≪ 1 the floor is |d|Cox(1 + x)/q², which scales as the inverse film thickness t at leading order. For x ≫ 1 it is |d|Cs(1 + 1/x)/q², which tends to a value independent of t. The crossover x = 1 lies at t* = ε_ox/Cs, where ε_ox is the permittivity of the film.

Trap density. The relative error of the result is

Cit′/Cit − 1 = −[d/(1 + d)] [1 + (Cox + Cs)/Cit].

For large Cit it tends to −d/(1 + d); for small Cit it grows as 1/Cit. The two terms are equal at Cit = Cox + Cs. The floor lies at |d| times this crossover.

Doping and temperature. Cs grows as N^½, so the floor is independent of N for x ≪ 1 and grows as N^½ for x ≫ 1. For kT ≪ qψ, Cs = (qεN/2ψ)^½ [1 + kT/(2qψ)] to first order in kT/(qψ).

Band bending. When e^(−u) is kept, (3) becomes −d s(u)(Cox + Cs + Cit), with

s = 1/4 + u/10 for small u,
s = 1 − (u − 1)(2u − 5)e^(−u) for large u,

each with its leading correction. The midpoint s = 5/8 is reached at u = 3.01. At flat band a doping error thus has one quarter of the weight it has in depletion.

NUMBERS FOR A THIN HfO2 FILM ON SILICON

The model film has an assumed relative permittivity of 20 and an assumed thickness of 4 nm, with no other layer in series. The silicon has an assumed doping of 10¹⁷ cm⁻³ and the static dielectric constant 11.7 (Ioffe Institute, 300 K). The conditions are T = 300 K, ψ = 0.4 V and d = 0.05.

Then Cox = 0.0443 F/m², Cs = 0.00149 F/m² and x = 0.0336. The voltage V0 is 0.423 mV, below kT/q = 25.9 mV. By (5), Cs is therefore smaller than Cox for every ψ above 2kT/q. The crossover thickness t* is 119 nm.

The floor is 1.43 × 10¹² eV⁻¹cm⁻². For an assumed true density of 10¹² eV⁻¹cm⁻², which lies below it, the method returns −4.08 × 10¹¹ eV⁻¹cm⁻², a negative density. With the opposite error, −0.05, it returns 2.56 × 10¹² eV⁻¹cm⁻². To bring the floor down to 10¹¹ eV⁻¹cm⁻², the doping must be known to 0.350 %.

Floor at the same ψ, N and d for other assumed thicknesses:

t (nm) | Cs/Cox | D_floor (eV⁻¹cm⁻²)
2 | 0.0168 | 2.81 × 10¹²
4 | 0.0336 | 1.43 × 10¹²
8 | 0.0673 | 7.37 × 10¹¹
1000 | 8.41 | 5.20 × 10¹⁰

PROOFS

Equation (1). The gate voltage is a constant plus ψ plus (|Qs| − Qit)/Cox, where Qs is the semiconductor charge and Qit the trapped charge. With Cs = d|Qs|/dψ and Cit = −dQit/dψ,

dVg/dψ = 1 + (Cs + Cit)/Cox.  (6)

Solving for Cit gives (1). For constant Dit, a change dψ moves the Fermi level at the interface by q dψ relative to the traps and changes Qit by −q²Dit dψ, so Cit = q²Dit. At the measuring frequency the traps are silent, hence C_HF = CoxCs/(Cox + Cs), and the measured C_HF fixes Cs without any use of N.

Semiconductor capacitance. Poisson's equation for holes and ionised acceptors, with z the depth, reads

d²u/dz² = (1 − e^(−u))/L², L² = εkT/(q²N).

One integration from the neutral bulk gives (du/dz)² = 2(u − 1 + e^(−u))/L². Gauss's law gives |Qs| = ε(kT/q)|du/dz| at the surface. Differentiation with respect to ψ yields

Cs² = (ε/L)² g(u), g = (1 − e^(−u))²/[2(u − 1 + e^(−u))].  (7)

Dropping e^(−u) leaves g = 1/[2(u − 1)], which is (5).

Equation (2). The analyst assigns to the measured Cs a band bending ψ′ computed with N(1 + d). By (5), equal Cs requires

ψ′ − kT/q = (1 + d)(ψ − kT/q),

so dψ′/dψ = 1 + d. The slope used in (1) is then dVg/dψ′ = (dVg/dψ)/(1 + d). With (6),

Cit′ = (Cox + Cs + Cit)/(1 + d) − Cox − Cs,

which is (2). Its expansion in d gives (3) and the term in d².

The factor s(u). Since ε/L grows as N^½, equal Cs in (7) requires (1 + d)g(u′) = g(u). To first order in d, u′ − u = d w(u) with w = −g/(dg/du). Hence dψ′/dψ = 1 + d dw/du, and s = dw/du.

For small u, g = 1 − 2u/3 + 5u²/18 − 23u³/270 + …, which gives w = 3/2 + u/4 + u²/20 + … and s = 1/4 + u/10 + ….

For large u, set v = u − 1 and keep the first power of e^(−u). Then w = v + (2v² + v + 1)e^(−u), and differentiation gives s = 1 + (3v − 2v²)e^(−u), the stated form.